# Midpoint critical point and Laplacian sign for two superposed atomic densities

**Question**

I am trying to learn what the Laplacian at a bond critical point says about a metal-ligand bond, and I am stuck on a model that should be simple. Two identical atoms each have a density proportional to $e^{-2\zeta r}$. I place them a distance $R$ apart and add the densities, with no interaction and no relaxation. I am asked to show that there is a bond critical point at the midpoint with positive Laplacian whenever $R>2/\zeta$.

The gradient vanishes at the midpoint by symmetry. Along the axis the second derivative comes out positive for every $R$, so I cannot see where $2/\zeta$ enters. Does the critical point disappear at shorter distances? And if the atoms do not interact, what is a "bond" critical point doing there at all?

**Answer**

Your axial derivative is right, but it is one of three curvatures. The other two are negative and depend on $R$ differently. The critical point does not disappear at short distance; what changes at $R=2/\zeta$ is the sign of the sum of the curvatures.

**Setting up**

Put the nuclei A and B at $z=-R/2$ and $z=+R/2$, with $R>0$, and write

$$\rho(\mathbf r)=N\left(e^{-2\zeta r_A}+e^{-2\zeta r_B}\right),\qquad N,\zeta>0,$$

where $r_A$ and $r_B$ are the distances from the nuclei. A bond critical point is a point where $\nabla\rho=0$, with one positive and two negative curvatures, joined to both nuclei by paths of steepest ascent. This definition refers to the density alone, not to an energy.

**Where the gradient vanishes**

Let $\mathbf u_A$ and $\mathbf u_B$ be the unit vectors pointing from each nucleus to the field point. Since $\nabla r_A=\mathbf u_A$,

$$\nabla\rho=-2\zeta N\left(e^{-2\zeta r_A}\mathbf u_A+e^{-2\zeta r_B}\mathbf u_B\right).$$

Both weights are positive, so the sum can vanish only if the unit vectors are opposite. That requires a point on the axis strictly between the nuclei. The weights must also be equal, so $r_A=r_B=R/2$. Away from the nuclei, where the gradient is undefined, the midpoint is therefore the only critical point, for any $R>0$.

**The three curvatures**

For a spherical function $f(r)$ the chain rule gives $\partial_i f=f'x_i/r$. Differentiating again,

$$\partial_i\partial_j f=f''\frac{x_ix_j}{r^2}+\frac{f'}{r}\left(\delta_{ij}-\frac{x_ix_j}{r^2}\right).$$

The curvature is $f''$ along the radius and $f'/r$ in each of the two directions across it. The second value is not zero: a sideways step also increases the distance from the nucleus, and the density falls.

Here $f=Ne^{-2\zeta r}$, so $f'=-2\zeta f$ and $f''=4\zeta^2 f$. At the midpoint both radii lie along $z$ and both have length $R/2$, so the two atoms contribute equally. With the midpoint density $\rho_b=2f(R/2)=2Ne^{-\zeta R}$,

$$\lambda_\parallel=2f''=4\zeta^2\rho_b>0,$$

$$\lambda_\perp=\frac{2f'}{R/2}=-\frac{4\zeta\rho_b}{R}<0\quad\text{(twice)}.$$

These signs hold for every $R>0$.

**The paths to the nuclei**

On the segment, $r_A=R/2+z$ and $r_B=R/2-z$, hence

$$\rho(0,0,z)=Ne^{-\zeta R}\left(e^{-2\zeta z}+e^{2\zeta z}\right)=\rho_b\cosh(2\zeta z).$$

The density rises from the midpoint towards both nuclei. On the axis the gradient points along the axis, so the paths of steepest ascent are the two halves of the segment.

The nuclei are maxima as well. For a small step $\epsilon$ from A in any direction, the density of A changes by $-2\zeta N\epsilon$ to first order, while that of B rises by at most $2\zeta Ne^{-2\zeta R}\epsilon$. The total change is at most

$$-2\zeta N\epsilon\left(1-e^{-2\zeta R}\right)+O(\epsilon^2),$$

which is negative for small enough $\epsilon$. The same holds at B, so every part of the definition is met.

**Where $2/\zeta$ comes from**

The Laplacian is the sum of the curvatures:

$$\nabla^2\rho=\lambda_\parallel+2\lambda_\perp=4\zeta^2\rho_b-\frac{8\zeta\rho_b}{R}=4\zeta\rho_b\left(\zeta-\frac2R\right).$$

The prefactor is positive. The Laplacian is therefore positive for $R>2/\zeta$, zero at $R=2/\zeta$, and negative for $R<2/\zeta$. This proves the statement you were given, and its converse for the sign.

The threshold is a property of each atom separately. A single atom has $\nabla^2f=f''+2f'/r=4\zeta f(\zeta-1/r)$, which changes sign at $r=1/\zeta$. The midpoint lies at $r=R/2$ from both nuclei, so it crosses that radius when $R=2/\zeta$. At large $R$ the Laplacian tends to $4\zeta^2\rho_b$: it stays positive, but its size dies away with $\rho_b$.

**What this says about bonding**

The density was built without any interaction, yet it has a bond critical point and, beyond $2/\zeta$, a positive Laplacian. Neither feature can therefore prove that two atoms attract each other, or that their densities have responded to each other. Whether the densities have responded is shown by the difference between the density of the interacting pair and the superposed one.

**Unequal atoms, as in a metal-ligand pair**

Give the atoms different $N_A,\zeta_A$ and $N_B,\zeta_B$, and let the critical point lie at distances $a$ from A and $b=R-a$ from B. The gradient vanishes when

$$N_A\zeta_Ae^{-2\zeta_Aa}=N_B\zeta_Be^{-2\zeta_Bb}\equiv w.$$

As $a$ grows from $0$ to $R$, the left side falls and the right side rises. They cross inside the segment only if the left side is larger at $a=0$ and smaller at $a=R$:

$$N_A\zeta_A>N_B\zeta_Be^{-2\zeta_BR},\qquad N_B\zeta_B>N_A\zeta_Ae^{-2\zeta_AR}.$$

Existence is now conditional, because a weak atom can be buried in the tail of a strong one. When the point exists, each atom adds $4\zeta_i^2f_i=4\zeta_iw$ along the axis, and $-2\zeta_if_i/r_i=-2w/r_i$ in each transverse direction. Summing,

$$\nabla^2\rho=4w\left(\zeta_A+\zeta_B-\frac1a-\frac1b\right).$$

For equal atoms $a=b=R/2$ and $w=\zeta\rho_b/2$, which returns the earlier result.

**A real atom: zinc**

Real atomic densities are not single exponentials. For any spherical density, define a local exponent $s(r)=-f'/(2f)$. Then $f'=-2sf$, and

$$f''=-2s'f-2sf'=(4s^2-2s')f.$$

At the midpoint of two such atoms, with $r=R/2$ and $\rho_b=2f$,

$$\nabla^2\rho=\rho_b\left(4s^2-\frac{8s}{R}-2s'\right).$$

The exponential model with $\zeta=s(R/2)$ keeps the first two terms and drops $-2s'\rho_b$.

I superposed two free zinc atoms at $R=0.27$ nm, roughly the nearest-neighbour distance in zinc metal. The atomic densities are nonrelativistic Hartree-Fock. At the midpoint $\rho_b=160\ \mathrm{nm^{-3}}$ (0.024 bohr$^{-3}$) and $\zeta=14.2\ \mathrm{nm^{-1}}$, so $2/\zeta=0.141$ nm, well below $R$. The model curvatures are

$$\lambda_\parallel=4(14.2)^2(160)\approx1.3\times10^5\ \mathrm{nm^{-5}},$$

$$\lambda_\perp=-\frac{4(14.2)(160)}{0.27}\approx-3.4\times10^4\ \mathrm{nm^{-5}},$$

and their sum, with $\lambda_\perp$ counted twice, is $6.2\times10^4\ \mathrm{nm^{-5}}$ (0.026 bohr$^{-5}$).

The superposed Hartree-Fock densities themselves (labelled "actual" in the output) give $9.0\times10^4\ \mathrm{nm^{-5}}$ (0.037 bohr$^{-5}$). The model has the right sign but is 31% below this value. The gap is the dropped term, $+2.7\times10^4\ \mathrm{nm^{-5}}$, which is positive because the local exponent decreases outwards here. The transverse curvature has no such error, since it depends only on $f'$, which the model matches.

With $\zeta$ refitted at each midpoint, the model agrees with the superposed value to about 2% at 0.40 nm and at 0.50 nm. The local exponent is nearly constant around those two midpoints, so the dropped term $-2s'\rho_b$ is small there.

Do not read 0.141 nm as the threshold for zinc. In a search below 0.42 nm, the outermost sign change of the superposed Laplacian lies at $R=0.072$ nm. An exponent fitted at one midpoint need not hold closer to the nucleus.

**How far the real pair departs from this**

The largest neglected effect I sized is the interaction itself. Hartree-Fock calculations on the zinc pair, with $R$ held at 0.27 nm, compare with free atoms in the same basis as follows:

- In def2-TZVP the midpoint density rises by 16%, and the Laplacian falls by 38%, from $7.1\times10^4$ to $4.4\times10^4\ \mathrm{nm^{-5}}$.
- In def2-SVP the density also rises by 16%, and the Laplacian falls by 30%.

The midpoint keeps one positive and two negative curvatures in both. The free-atom Laplacians in these two bases differ from the $9.0\times10^4\ \mathrm{nm^{-5}}$ above by about 20%, in opposite directions, so the size of the shift is only roughly known.

The pair energy lies about 0.5 eV above that of two free atoms in both bases. This number is not corrected for basis superposition; giving each atom the partner's basis functions could only lower the free-atom energies and so make the repulsion larger. At this level of theory the pair is repulsive at 0.27 nm, yet its midpoint has the curvature signs of a bond critical point, and its density there is higher than in the superposition. Extra density at the midpoint is therefore no proof of attraction either. Hartree-Fock omits correlation, so this energy does not settle how the real pair behaves.

The other corrections are smaller. For the superposed atoms at the same $R$, scalar relativity raises the Laplacian by about 5%, and CCSD correlation of the 3d and 4s electrons raises it by about 4% in def2-TZVP. The correlation figure is only a rough guide: it comes from a single basis whose free-atom Laplacian is itself about 20% off, and it may change considerably in a better one. Reducing the atomic basis from 116 to 96 functions lowers the Laplacian by 2%. None of these changes its sign. In the metal, further neighbours also add density at the midpoint and the valence electrons are shared through the crystal; I have not estimated those effects, so these values describe an isolated pair. The full numerical output is given below.

## Calculated quantities

```
MODEL TESTS
largest relative curvature error: 6.0e-06
zeta*R at zero Laplacian: 2.00000 2.00000 2.00000
least |grad ln rho|/(2 zeta) off midpoint: 0.196
ZINC PAIR, SUPERPOSED HARTREE-FOCK ATOMS
separation R: 0.27 nm
local exponent zeta at midpoint: 14.218 nm^-1
model threshold 2/zeta: 0.1407 nm
zeta*R: 3.839
midpoint density: 160.46 nm^-3 = 0.02378 bohr^-3
model curvature par: 129738 nm^-5
model curvature perp: -33797 nm^-5
model Laplacian: 62144 nm^-5 = 0.02579 bohr^-5
actual curvature par: 157183 nm^-5
actual curvature perp: -33797 nm^-5
actual Laplacian: 89589 nm^-5 = 0.03718 bohr^-5
outermost sign change (R < 0.42 nm): R = 0.0724 nm
R/nm, s/nm^-1, Laplacians/nm^-5: model, actual, s' term
0.27 14.218 62144.0 89588.9 27444.9
0.40 12.820 11729.9 11548.7 -181.2
0.50 13.055 3795.3 3714.6 -80.6
BASIS CONVERGENCE, small minus large basis
basis functions: 96 and 116
density shift: -0.140 %
Laplacian shift: -2.214 %
NEGLECTED EFFECTS AT THE SAME R
scalar relativity, density: 1.18 %
scalar relativity, Laplacian: 5.31 %
CCSD correlation, density: 6.30 %
CCSD correlation, Laplacian: 4.40 %
interacting HF pair, def2-svp:
 density free, pair: 156.63, 182.28 nm^-3
 Laplacian free, pair: 106319, 73894 nm^-5
 pair curvatures par, perp: 162341, -44223 nm^-5
 interaction energy: 0.496 eV
interacting HF pair, def2-tzvp:
 density free, pair: 164.18, 189.81 nm^-3
 Laplacian free, pair: 70512, 43692 nm^-5
 pair curvatures par, perp: 127712, -42010 nm^-5
 interaction energy: 0.519 eV
```
